# Why AlScN switches a large polarization despite small zinc-blende-referenced values: a numerical check

```python
"""Why a switched nitride film shows a large remanent polarization.

Result under test: P_r = 3 e/(4 A) + dP_zb, with 2 P_r = P(up) - P(down).
A: in-plane cell area; e: elementary charge; dP_zb: wurtzite minus zinc blende.
u: axial metal-nitrogen distance divided by c; switching takes u to 1-u.
Polarizations called 'reduced' are in units of e/A. Lengths are in angstrom,
energies in eV. The sp3 tight-binding model has one average trivalent metal,
point-like orbital positions and round parameters (no fit to a material).
"""
from itertools import product
import numpy as np
from scipy import constants as const

IONIC = dict(metal=(6., 12.), anion=(-12., 0.), ss=-2., sp=2.5, pps=3.5, ppp=-.9)
COVALENT = dict(metal=(3., 8.), anion=(-12., 0.), ss=-2.5, sp=3., pps=4.2, ppp=-1.1)
CELLS = np.array(list(product(range(-3, 4), repeat=3)))


def wurtzite(a, c, u_first, u_second=None):
    u_second = u_first if u_second is None else u_second
    cell = np.array([[a, 0, 0], [-a/2, np.sqrt(3)*a/2, 0], [0, 0, c]])
    metals = np.array([[1/3, 2/3, 0], [2/3, 1/3, .5]]) @ cell
    anions = np.array([[1/3, 2/3, u_first], [2/3, 1/3, .5+u_second]]) @ cell
    return cell, metals, anions


def zinc_blende(a):
    spacing = a*np.sqrt(2/3)
    first = np.array([a, 0, 0])
    second = np.array([-a/2, np.sqrt(3)*a/2, 0])
    third = first/3 + 2*second/3 + np.array([0, 0, spacing])
    return (np.array([first, second, third]), np.zeros((1, 3)),
            np.array([[0, 0, .75*spacing]]))


def hamiltonian(structure, k, model):
    """Return H(k) and dH/dk_z with lattice-periodic phases."""
    cell, metals, anions = structure
    n_metal = len(metals)
    diagonal = []
    for kind, count in (("metal", n_metal), ("anion", len(anions))):
        s_level, p_level = model[kind]
        diagonal += [s_level, p_level, p_level, p_level]*count
    dim = len(diagonal)
    h = np.zeros((len(k), dim, dim), complex)
    dh = np.zeros_like(h)
    h[:, np.arange(dim), np.arange(dim)] = diagonal
    shifts = CELLS @ cell
    for i, metal in enumerate(metals):
        for j, anion in enumerate(anions):
            bonds = anion + shifts - metal
            lengths = np.linalg.norm(bonds, axis=1)
            keep = lengths < 5.
            length, lattice = lengths[keep], shifts[keep]
            unit = bonds[keep]/length[:, None]
            block = np.zeros((len(length), 4, 4))
            block[:, 0, 0] = model["ss"]
            block[:, 0, 1:] = model["sp"]*unit
            block[:, 1:, 0] = -model["sp"]*unit
            block[:, 1:, 1:] = ((model["pps"]-model["ppp"])
                                * unit[:, :, None]*unit[:, None, :]
                                + model["ppp"]*np.eye(3))
            decay = (1.9/length)**2/(1+np.exp((length-2.8)/.15))
            block *= decay[:, None, None]
            phase = np.exp(1j*(k @ lattice.T))
            part = np.tensordot(phase, block, 1)
            slope = np.tensordot(1j*phase*lattice[:, 2], block, 1)
            rows = slice(4*i, 4*i+4)
            cols = slice(4*(n_metal+j), 4*(n_metal+j)+4)
            for matrix, value in ((h, part), (dh, slope)):
                matrix[:, rows, cols] = value
                matrix[:, cols, rows] = value.conj().swapaxes(1, 2)
    return h, dh


def k_grid(cell, n_plane, n_string):
    reciprocal = 2*np.pi*np.linalg.inv(cell).T
    fractions = np.array(list(product(np.arange(n_plane)/n_plane,
                                     np.arange(n_plane)/n_plane,
                                     np.arange(n_string)/n_string)))
    return fractions @ reciprocal


def wrap(angle):
    return (angle+np.pi) % (2*np.pi) - np.pi


def berry_phases(structure, model, n_plane=6, n_string=12):
    cell, metals, anions = structure
    h, _ = hamiltonian(structure, k_grid(cell, n_plane, n_string), model)
    energy, vectors = np.linalg.eigh(h)
    occupied = 4*len(anions)
    gap = np.min(energy[:, occupied]-energy[:, occupied-1])
    states = vectors[:, :, :occupied].reshape(n_plane**2, n_string, -1, occupied)
    heights = np.repeat(np.r_[metals[:, 2], anions[:, 2]], 4)/cell[2, 2]
    estimates = []
    for stride in (1, 2):
        current = states[:, ::stride]
        following = np.roll(current, -1, axis=1)
        twist = np.exp(-2j*np.pi*heights*stride/n_string)
        overlap = current.conj().swapaxes(2, 3) @ (twist[:, None]*following)
        estimates.append(-np.angle(np.prod(np.linalg.det(overlap), axis=1)))
    # Two string spacings remove the leading quadratic discretization error.
    phase = estimates[0] + wrap(estimates[0]-estimates[1])/3
    return phase, gap


def polarization_path(structures, model, **mesh):
    """Reduced formal polarization, continuous along a sequence of structures."""
    phases, gaps, ionic = [], [], []
    for structure in structures:
        phase, gap = berry_phases(structure, model, **mesh)
        cell, metals, anions = structure
        phases.append(phase)
        gaps.append(gap)
        ionic.append((3*metals[:, 2].sum()+5*anions[:, 2].sum())/cell[2, 2])
    phases = np.array(phases)
    phases[0] = phases[0, 0] + wrap(phases[0]-phases[0, 0])
    phases = np.unwrap(phases, axis=0)
    return np.array(ionic)-phases.mean(axis=1)/np.pi, min(gaps)


def switch(a, c, u, model, distortion=0.):
    structures = []
    for s in np.linspace(0, 1, 13):
        bump = distortion*np.sin(np.pi*s)
        middle = u+(1-2*u)*s
        structures.append(wurtzite(a*(1+bump), c, middle+bump, middle-bump))
    return polarization_path(structures, model)


def adiabatic_change(a, c, u, model):
    """Integrate linear-response current from u to the planar structure."""
    k = k_grid(wurtzite(a, c, u)[0], 6, 12)
    occupied, step = 8, 1e-4

    def orbital_dipole(value):
        structure = wurtzite(a, c, value)
        _, vec = np.linalg.eigh(hamiltonian(structure, k, model)[0])
        weights = np.mean(np.sum(abs(vec[:, :, :occupied])**2, axis=2), axis=0)
        heights = np.repeat(np.r_[structure[1][:, 2], structure[2][:, 2]], 4)/c
        return weights @ heights

    nodes, weights = np.polynomial.legendre.leggauss(8)
    integral = 0.
    for node, weight in zip(nodes, weights):
        value = (u+.5)/2 + (.5-u)*node/2
        h, dhk = hamiltonian(wurtzite(a, c, value), k, model)
        plus = hamiltonian(wurtzite(a, c, value+step), k, model)[0]
        minus = hamiltonian(wurtzite(a, c, value-step), k, model)[0]
        dhu = (plus-minus)/(2*step)
        energy, vec = np.linalg.eigh(h)
        occ, empty = vec[:, :, :occupied], vec[:, :, occupied:]
        left = occ.conj().swapaxes(1, 2) @ dhu @ empty
        right = empty.conj().swapaxes(1, 2) @ dhk @ occ
        difference = energy[:, :occupied, None]-energy[:, None, occupied:]
        curvature = -2*np.imag(np.sum(left*right.swapaxes(1, 2)
                                      / difference**2, axis=(1, 2)))
        integral += weight*(.5-u)/2*curvature.mean()/c
    electrons = integral+orbital_dipole(.5)-orbital_dipole(u)
    return 10*(.5-u)-2*electrons


def modulo_one(value):
    return (value+.5) % 1-.5


def charge_unit(a):
    """e/A in microcoulomb per square centimetre."""
    return 100*const.e/(np.sqrt(3)/2*(a*1e-10)**2)


# Rough typical geometries; the alloy is represented by an average metal.
a, c, u = 3.25, 5.00, .39
a_aln, c_aln, u_aln = 3.11, 4.98, .382
unit, unit_aln = charge_unit(a), charge_unit(a_aln)

zb_values = []
for model in (IONIC, COVALENT):
    value, zb_gap = polarization_path([zinc_blende(a)], model,
                                      n_plane=8, n_string=24)
    assert zb_gap > 1
    assert abs(modulo_one(value[0]-.75)) < 2e-3
    zb_values.append(value[0])

path, gap = switch(a, c, u, IONIC)
remanent = (path[0]-path[-1])/2
referenced = remanent-.75
assert gap > 1
assert abs(modulo_one(path[6])) < 2e-3
assert abs(path[6]-(path[0]+path[-1])/2) < 2e-3
assert abs(modulo_one(path[0]-zb_values[0])-referenced) < 4e-3
assert remanent > 3*abs(referenced)

detour, detour_gap = switch(a, c, u, IONIC, distortion=.03)
assert detour_gap > 1
assert abs((detour[0]-detour[-1])/2-remanent) < 1e-6

current_change = adiabatic_change(a, c, u, IONIC)
assert abs(current_change-(path[6]-path[0])) < 3e-3

ideal, ideal_gap = switch(a, a*np.sqrt(8/3), .375, IONIC)
ideal_remanent = (ideal[0]-ideal[-1])/2
assert ideal_gap > 1 and abs(ideal_remanent-.75) < .05

aln, aln_gap = switch(a_aln, c_aln, u_aln, IONIC)
aln_remanent = (aln[0]-aln[-1])/2
assert aln_gap > 1 and aln_remanent*unit_aln > remanent*unit

covalent, covalent_gap = switch(a, c, u, COVALENT)
covalent_remanent = (covalent[0]-covalent[-1])/2
assert covalent_gap > 1

# Geometry sensitivities and local effective charge.
delta_u = .005
near, _ = polarization_path([wurtzite(a, c, u), wurtzite(a, c, u+delta_u)], IONIC)
u_change = (near[1]-near[0])*unit
local_charge = -(near[1]-near[0])/(2*delta_u)
average_charge = remanent/(2*(.5-u))
strain = .005
strained, _ = polarization_path([wurtzite(a, c, u),
                                 wurtzite(a*(1+strain), c, u)], IONIC)
strain_change = ((remanent+strained[1]-strained[0])*charge_unit(a*(1+strain))
                 - remanent*unit)

# Rough typical device inputs, converted to SI for the neglected effects.
thickness_nm, coercive, breakdown = 100., 4., 6.
permittivity, leakage, pulse_us = 15., .1, 10.
barrier_ev, mass_ratio, screening_nm = 2., .3, .02
pyro_uc_m2_k, temperature_rise, unswitched = 10., 100., .05
field = coercive*1e8
dielectric = const.epsilon_0*(permittivity-1)*field*100
leakage_charge = leakage*pulse_us
barrier = barrier_ev*const.e
exponent = (4*np.sqrt(2*mass_ratio*const.m_e)*barrier**1.5
            / (3*const.hbar*const.e*field))
tunnel_current = (const.e**3*field**2/(8*np.pi*const.h*barrier*mass_ratio)
                  * np.exp(-exponent))
tunnel_charge = tunnel_current*pulse_us*1e-6*100
depolarizing = (remanent*unit/100*screening_nm
                / (const.epsilon_0*thickness_nm))/1e8
thermal_change = pyro_uc_m2_k*temperature_rise*1e-4
pinned_loss = unswitched*remanent*unit

print("ROUND MODEL, ROUGH Al0.7Sc0.3N GEOMETRY")
print(f"a = {a/10:.3f} nm; c = {c/10:.3f} nm; u = {u:.3f}")
print(f"Charge unit e/A = {unit:.1f} uC/cm2")
print(f"Formal zinc-blende term 3e/(4A) = {.75*unit:.1f} uC/cm2")
print(f"Ionic estimate of P_r = {6*(.5-u)*unit:.1f} uC/cm2")
print(f"Berry-phase P_r = {remanent*unit:.1f} uC/cm2")
print(f"Berry-phase P_r = {remanent*unit/100:.3f} C/m2")
print(f"Switched charge 2P_r = {2*remanent*unit:.1f} uC/cm2")
print(f"Zinc-blende-referenced value = {referenced*unit:.1f} uC/cm2")
print(f"P_r / |referenced value| = {remanent/abs(referenced):.1f}")
print(f"Wrong switched charge 2|dP_zb| = {2*abs(referenced)*unit:.1f} uC/cm2")
print(f"Smallest direct gap on path = {gap:.2f} eV")
print(f"Smallest direct gap on distorted path = {detour_gap:.2f} eV")
print(f"Local effective charge = {local_charge:.2f} e")
print(f"Path-averaged effective charge = {average_charge:.2f} e")
print("TESTED REDUCED POLARIZATIONS (units e/A)")
print(f"Zinc blende, ionic model, modulo 1 = {zb_values[0] % 1:.4f}")
print(f"Zinc blende, covalent model, modulo 1 = {zb_values[1] % 1:.4f}")
print(f"Ideal wurtzite P_r = {ideal_remanent:.4f}")
print(f"Alloy P_r from Berry phase = {remanent:.4f}")
print(f"Alloy P_r from adiabatic current = {-current_change:.4f}")
print("SAME MODEL, ROUGH AlN GEOMETRY")
print(f"a = {a_aln/10:.3f} nm; c = {c_aln/10:.3f} nm; u = {u_aln:.3f}")
print(f"AlN-geometry P_r = {aln_remanent*unit_aln:.1f} uC/cm2")
print(f"AlN-geometry dP_zb = {(aln_remanent-.75)*unit_aln:.1f} uC/cm2")
print("SENSITIVITY AND NEGLECTED EFFECTS, ROUGH DEVICE INPUTS")
print(f"P_r in more covalent model = {covalent_remanent*unit:.1f} uC/cm2")
print(f"Change of P_r for u + {delta_u:.3f} = {u_change:.1f} uC/cm2")
print(f"Change for {100*strain:.1f}% in-plane strain = {strain_change:.2f} uC/cm2")
print(f"Film thickness = {thickness_nm:.0f} nm")
print(f"Coercive field = {coercive:.1f} MV/cm")
print(f"Breakdown field = {breakdown:.1f} MV/cm")
print(f"Breakdown / coercive field = {breakdown/coercive:.2f}")
print(f"Relative permittivity = {permittivity:.0f}")
print(f"Linear dielectric polarization at coercive field = {dielectric:.2f} uC/cm2")
print(f"Leakage = {leakage:.2f} A/cm2; pulse = {pulse_us:.0f} us")
print(f"Leakage charge = {leakage_charge:.2f} uC/cm2")
print(f"Tunnel barrier = {barrier_ev:.1f} eV; mass = {mass_ratio:.2f} m_e")
print(f"Tunnelling charge per pulse = {tunnel_charge:.2e} uC/cm2")
print(f"Total effective screening length = {screening_nm:.3f} nm")
print(f"Depolarizing field estimate = {depolarizing:.2f} MV/cm")
print(f"Pyroelectric coefficient size = {pyro_uc_m2_k:.0f} uC/(m2 K)")
print(f"Thermal change for {temperature_rise:.0f} K = {thermal_change:.2f} uC/cm2")
print(f"P_r loss for {100*unswitched:.0f}% unswitched area = {pinned_loss:.1f} uC/cm2")
print("verified")
```

Output:

```
ROUND MODEL, ROUGH Al0.7Sc0.3N GEOMETRY
a = 0.325 nm; c = 0.500 nm; u = 0.390
Charge unit e/A = 175.2 uC/cm2
Formal zinc-blende term 3e/(4A) = 131.4 uC/cm2
Ionic estimate of P_r = 115.6 uC/cm2
Berry-phase P_r = 120.6 uC/cm2
Berry-phase P_r = 1.206 C/m2
Switched charge 2P_r = 241.2 uC/cm2
Zinc-blende-referenced value = -10.8 uC/cm2
P_r / |referenced value| = 11.2
Wrong switched charge 2|dP_zb| = 21.5 uC/cm2
Smallest direct gap on path = 6.95 eV
Smallest direct gap on distorted path = 7.20 eV
Local effective charge = 2.99 e
Path-averaged effective charge = 3.13 e
TESTED REDUCED POLARIZATIONS (units e/A)
Zinc blende, ionic model, modulo 1 = 0.7500
Zinc blende, covalent model, modulo 1 = 0.7500
Ideal wurtzite P_r = 0.7501
Alloy P_r from Berry phase = 0.6885
Alloy P_r from adiabatic current = 0.6885
SAME MODEL, ROUGH AlN GEOMETRY
a = 0.311 nm; c = 0.498 nm; u = 0.382
AlN-geometry P_r = 137.3 uC/cm2
AlN-geometry dP_zb = -6.1 uC/cm2
SENSITIVITY AND NEGLECTED EFFECTS, ROUGH DEVICE INPUTS
P_r in more covalent model = 124.5 uC/cm2
Change of P_r for u + 0.005 = -5.2 uC/cm2
Change for 0.5% in-plane strain = -0.81 uC/cm2
Film thickness = 100 nm
Coercive field = 4.0 MV/cm
Breakdown field = 6.0 MV/cm
Breakdown / coercive field = 1.50
Relative permittivity = 15
Linear dielectric polarization at coercive field = 4.96 uC/cm2
Leakage = 0.10 A/cm2; pulse = 10 us
Leakage charge = 1.00 uC/cm2
Tunnel barrier = 2.0 eV; mass = 0.30 m_e
Tunnelling charge per pulse = 1.33e-03 uC/cm2
Total effective screening length = 0.020 nm
Depolarizing field estimate = 0.27 MV/cm
Pyroelectric coefficient size = 10 uC/(m2 K)
Thermal change for 100 K = 0.10 uC/cm2
P_r loss for 5% unswitched area = 6.0 uC/cm2
verified
```
